**Slim and open loops of thermally activated polar clusters**

The program integrates the two-state master equation for clusters of volume \(V\) and polarization \(\pm P_s\), with flip barrier \(uV\) and mean-field coupling \(\lambda\), under a triangular field. It asserts that the recovered energy of fast clusters agrees with the reversible formula, and that their loss agrees with \(2\pi rP_s\tau_0/[a(a+1)]\), where \(r\) is the ramp rate, \(\tau_0\) the zero-field relaxation time and \(a^2=1+\lambda P_s^2V/k_BT\). For blocked clusters it asserts the loss \(4P_sE_c\), with \(E_c\) the mean local switching field, together with the recovered energy and the efficiency. It also asserts that the entropy production computed from the flip rates accounts for the electrical loss at 10 nm3. The output shows the efficiency falling from 99.9% at 3 nm3 to 28.6% at 10 nm3, for a drive of 1 kHz at 300 K. Further assertions cover three controls: a slower drive makes a 5 nm3 cluster slim, a weak drive leaves a 15 nm3 cluster inert, and an aligning coupling opens the loop of fast 2 nm3 clusters. The remaining lines size effects outside the model, among them the spread of cluster sizes and the field in a series layer.

## Verification by program

```python
"""
Result under test: thermally fast polar clusters trace slim loops, while
blocked clusters that are driven strongly enough to switch dissipate energy.
Clusters have volume V and polarization +/-Ps; m = P/Ps is their mean state.
Local field = E - coupling*P. Flip barrier = barrier_density*V.
The master equation with detailed balance is integrated directly and compared
with the reversible-storage, weak-lag and blocked-switching formulas.
Work is integral E dP per volume, without the linear host contribution.
All calculations use SI; engineering units appear only in printed output.
"""
import math
import numpy as np
from scipy.constants import k as kB, epsilon_0, hbar, e as charge
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.stats import norm

T = 300.0
kT = kB * T
Ps = 0.20                    # C/m2
athermal_field = 1.0e8       # V/m
barrier_density = Ps * athermal_field
attempt_rate = 1.0e12        # 1/s
coupling0 = 1.0e9            # m/F
peak_field = 3.0e8           # V/m
frequency = 1.0e3            # Hz
ramp0 = 4 * frequency * peak_field
nm3 = 1.0e-27
MVcm = 1.0e8
Jcm3 = 1.0e6


def flip_rates(x, barrier):
    """Up and down flip rates and their logarithmic slopes in x."""
    favoured = attempt_rate * math.exp(-max(barrier - abs(x), 0.0))
    opposed = favoured * math.exp(-2 * abs(x))
    slope = 1.0 if abs(x) < barrier else 0.0
    if x >= 0:
        return favoured, opposed, slope, slope - 2
    return opposed, favoured, 2 - slope, -slope


def equilibrium(volume, field, coupling=coupling0):
    c = Ps * volume / kT
    return brentq(lambda m: m - math.tanh(c * (field - coupling * Ps * m)),
                  -1.0, 1.0, xtol=1e-14)


def drive(volume, fields, ramp=ramp0, coupling=coupling0, start=None):
    """Integrate linear field ramps; return work of each ramp and traces."""
    c = Ps * volume / kT
    L = c * coupling * Ps
    barrier = barrier_density * volume / kT
    scale = peak_field / ramp
    m = equilibrium(volume, fields[0], coupling) if start is None else start
    works, traces = [], []
    for first, last in zip(fields[:-1], fields[1:]):
        s0, s1 = first / peak_field, last / peak_field
        direction = math.copysign(1.0, s1 - s0)
        length = abs(s1 - s0)

        def local_x(theta, state):
            return c * peak_field * (s0 + direction * theta) - L * state

        def equation(theta, y):
            up, down, _, _ = flip_rates(local_x(theta, y[0]), barrier)
            return [scale * (up * (1 - y[0]) - down * (1 + y[0])),
                    direction * y[0]]

        def jacobian(theta, y):
            up, down, su, sd = flip_rates(local_x(theta, y[0]), barrier)
            slope = -up - down - L * (su * up * (1 - y[0])
                                      - sd * down * (1 + y[0]))
            return np.array([[scale * slope, 0.0], [direction, 0.0]])

        grid = np.linspace(0, length, 4001)
        sol = solve_ivp(equation, (0, length), [m, 0.0], method="Radau",
                        jac=jacobian, t_eval=grid, rtol=1e-7, atol=1e-9,
                        max_step=0.02)
        assert sol.success, sol.message
        end = float(sol.y[0, -1])
        # Integration by parts avoids differentiating the numerical state.
        works.append(Ps * peak_field * (s1 * end - s0 * m - sol.y[1, -1]))
        xs = np.array([local_x(t, q) for t, q in zip(grid, sol.y[0])])
        traces.append((grid, sol.y[0], xs))
        m = end
    return works, traces


def zero_field_time(volume):
    return math.exp(barrier_density * volume / kT) / (2 * attempt_rate)


def feedback(volume, coupling=coupling0):
    return coupling * Ps**2 * volume / kT


def fast_loss(volume, coupling=coupling0):
    a = math.sqrt(1 + feedback(volume, coupling))
    return 2 * math.pi * ramp0 * Ps * zero_field_time(volume) / (a * (a + 1))


def switching_field(volume):
    logarithm = math.log(2 * coupling0 * Ps * attempt_rate / ramp0) - 1
    return athermal_field - kT / (Ps * volume) * logarithm


def blocking_volume(temp=T, freq=frequency):
    ramp = 4 * freq * peak_field
    return kB * temp / barrier_density * (
        math.log(2 * coupling0 * Ps * attempt_rate / ramp) - 1)


def summary(works):
    recovered, supplied = -works[0], works[1]
    return recovered, 2 * (supplied - recovered), recovered / supplied


half_loop = [peak_field, 0.0, -peak_field]
volumes = [2, 3, 4, 5, 6, 8, 10, 15]
runs = {v: drive(v * nm3, half_loop) for v in volumes}
results = {v: summary(runs[v][0]) for v in volumes}

# Reversible storage: direct quadrature of the equilibrium curve.
small = 2 * nm3
field_grid = np.linspace(0, peak_field, 6001)
m_grid = np.array([equilibrium(small, f) for f in field_grid])
quadrature_energy = trapezoid(field_grid, Ps * m_grid)
m_peak = m_grid[-1]
x_peak = Ps * small / kT * (peak_field - coupling0 * Ps * m_peak)
log_cosh = x_peak + math.log1p(math.exp(-2 * x_peak)) - math.log(2)
coupling_energy = coupling0 * (Ps * m_peak)**2 / 2
entropy_energy = kT / small * (x_peak * m_peak - log_cosh)
reversible_energy = coupling_energy + entropy_energy
assert abs(quadrature_energy / reversible_energy - 1) < 1e-3
assert abs(results[2][0] / reversible_energy - 1) < 2e-3

# Weak-lag dissipation, with and without restoring coupling.
assert abs(results[3][1] / fast_loss(3 * nm3) - 1) < 0.05
free_run, _ = drive(2.5 * nm3, half_loop, coupling=0.0)
free_loss = summary(free_run)[1]
assert abs(free_loss / fast_loss(2.5 * nm3, 0.0) - 1) < 0.05

# Blocked switching; tolerances cover the finite thermal switching width.
for v in (10, 15):
    Ec = switching_field(v * nm3)
    Es = coupling0 * Ps
    assert abs(results[v][1] / (4 * Ps * Ec) - 1) < 0.03
    assert abs(results[v][0] / ((Es - Ec)**2 / (2 * coupling0)) - 1) < 0.06
    assert abs(results[v][2] / ((Es - Ec) / (Es + Ec))**2 - 1) < 0.07

# Entropy production from the flip rates must equal the electrical loss.
large = 10 * nm3
heat = 0.0
for theta, m, x in runs[10][1]:
    density = np.zeros_like(m)
    for i in np.flatnonzero(np.abs(m) < 0.9999):
        up, down, _, _ = flip_rates(x[i], barrier_density * large / kT)
        flow = (up * (1 - m[i]) - down * (1 + m[i])) * peak_field / ramp0
        density[i] = kT / large * flow * (x[i] - math.atanh(m[i]))
    assert density.min() > -1e-3 * max(density.max(), 1.0)
    heat += trapezoid(density, theta)
assert abs(2 * heat / results[10][1] - 1) < 0.01

# Changing only the drive speed restores slim behaviour.
slow_frequency = 0.01
slow_run, _ = drive(5 * nm3, half_loop, ramp=4 * slow_frequency * peak_field)
slow_efficiency = summary(slow_run)[2]
assert slow_efficiency > 0.99 and results[5][2] < 0.75
efficiencies = [results[v][2] for v in volumes]
assert all(b < a + 1e-4 for a, b in zip(efficiencies, efficiencies[1:]))

# A large unpoled cluster stays inert below its switching field.
weak_field = 0.5e8
weak_works, weak_traces = drive(15 * nm3,
    [0.0, weak_field, 0.0, -weak_field, 0.0], start=0.0)
weak_loss = abs(sum(weak_works))
weak_m = max(np.max(np.abs(t[1])) for t in weak_traces)
assert weak_loss < 1e-4 * results[15][1] and weak_m < 1e-4

# Collective alignment can open a loop even when single clusters are fast.
aligning = -2.0e8
aligned_run, _ = drive(small, half_loop, coupling=aligning)
aligned_slow, _ = drive(small, half_loop, ramp=ramp0 / 100, coupling=aligning)
aligned_loss = summary(aligned_run)[1]
aligned_slow_loss = summary(aligned_slow)[1]
assert aligned_loss > 100 * results[2][1]
assert aligned_slow_loss > 0.8 * aligned_loss

# A capacitor cycled with one polarity traces a smaller loop.
unipolar_works, _ = drive(large, [peak_field, 0.0, peak_field])
unipolar_loss = sum(unipolar_works)
Ec10 = switching_field(large)
unipolar_formula = 2 * Ec10 * (Ps - Ec10 / coupling0)
assert abs(unipolar_loss / unipolar_formula - 1) < 0.08

# Sizes of neglected effects for the same parameters.
host_permittivity = 30.0
layer_permittivity = 9.0
host_energy = epsilon_0 * host_permittivity * peak_field**2 / 2
lorentz = 1 / (3 * epsilon_0 * host_permittivity)
layer_field = Ps / (epsilon_0 * layer_permittivity)
spread = 0.5
VB = blocking_volume()
blocked_share = norm.sf((math.log(VB / small) - spread**2) / spread)
wall_energy = 0.05
wall_volume = (wall_energy / barrier_density)**3
tunnel_temperature = hbar * attempt_rate / kB
film_thickness = 10e-9
heat_flux = results[10][1] * frequency * film_thickness

print(f"Temperature {T:.0f} K; frequency {frequency/1e3:.0f} kHz")
print(f"Cluster polarization {Ps*100:.0f} uC/cm2")
print(f"Peak field {peak_field/MVcm:.1f} MV/cm")
print(f"Athermal switching field {athermal_field/MVcm:.1f} MV/cm")
print(f"Barrier density {barrier_density*nm3/charge:.4f} eV/nm3")
print(f"Attempt rate {attempt_rate:.1e} 1/s")
print(f"Restoring coefficient {coupling0:.2e} m/F")
print(f"Restoring field at saturation {coupling0*Ps/MVcm:.2f} MV/cm")
print(f"Ramp rate {ramp0/MVcm:.3e} MV/(cm s)")
print(f"Estimated blocking volume {VB/nm3:.2f} nm3")
print(f"Equivalent sphere diameter {(6*VB/math.pi)**(1/3)*1e9:.2f} nm")
print("Loop results: recovered and full-cycle lost energy in J/cm3")
for v in volumes:
    rec, loss, eff = results[v]
    print(f"V={v:2d} nm3: recovered={rec/Jcm3:.2f}, "
          f"lost={loss/Jcm3:.3f}, efficiency={100*eff:.1f} %")
print("Zero-field single-cluster time, collective time, crossing time")
for v in (2, 4, 10):
    volume = v * nm3
    tau = zero_field_time(volume)
    L = feedback(volume)
    crossing = kT * (1 + L) / (Ps * volume * ramp0)
    print(f"V={v:2d} nm3: {tau:.3e} s, {tau/(1+L):.3e} s, "
          f"{crossing:.3e} s; single/crossing={tau/crossing:.3e}")
print(f"2 nm3 coupling storage {coupling_energy/Jcm3:.2f} J/cm3")
print(f"2 nm3 entropic storage {entropy_energy/Jcm3:.2f} J/cm3")
print(f"2 nm3 total reversible storage {reversible_energy/Jcm3:.2f} J/cm3")
print(f"3 nm3 weak-lag formula loss {fast_loss(3*nm3)/Jcm3:.4f} J/cm3")
print(f"10 nm3 formula switching field {Ec10/MVcm:.3f} MV/cm")
print(f"10 nm3 blocked formula loss {4*Ps*Ec10/Jcm3:.2f} J/cm3")
formula_recovered = (coupling0*Ps - Ec10)**2 / (2*coupling0)
formula_efficiency = ((coupling0*Ps-Ec10)/(coupling0*Ps+Ec10))**2
print(f"10 nm3 blocked formula recovery {formula_recovered/Jcm3:.2f} J/cm3")
print(f"10 nm3 blocked formula efficiency {100*formula_efficiency:.1f} %")
print(f"10 nm3 entropy-production loss {2*heat/Jcm3:.2f} J/cm3")
print(f"10 nm3 unipolar loss {unipolar_loss/Jcm3:.2f} J/cm3")
print(f"5 nm3 efficiency at {slow_frequency:.2f} Hz {100*slow_efficiency:.2f} %")
print(f"15 nm3 weak drive {weak_field/MVcm:.1f} MV/cm: max |m|={weak_m:.1e}")
print(f"Aligning coefficient in control {aligning:.1e} m/F")
print(f"2 nm3 aligned loss at 1 kHz {aligned_loss/Jcm3:.2f} J/cm3")
print(f"2 nm3 aligned loss at 10 Hz {aligned_slow_loss/Jcm3:.2f} J/cm3")
print(f"Blocking volume at 400 K {blocking_volume(temp=400)/nm3:.2f} nm3")
print(f"Blocking volume at 1 MHz {blocking_volume(freq=1e6)/nm3:.2f} nm3")
print(f"Host relative permittivity {host_permittivity:.0f}; "
      f"linear storage {host_energy/Jcm3:.2f} J/cm3")
print(f"Aligning Lorentz coefficient {lorentz:.2e} m/F")
print(f"Series layer relative permittivity {layer_permittivity:.0f}; "
      f"field from Ps {layer_field/MVcm:.1f} MV/cm")
print(f"Lognormal median 2 nm3, log-width {spread:.1f}: "
      f"blocked volume share {100*blocked_share:.1f} %")
print(f"Wall energy {wall_energy:.2f} J/m2: "
      f"zero-field barrier crossover for a cube {wall_volume/nm3:.1f} nm3")
print(f"Tunnelling crossover scale {tunnel_temperature:.1f} K")
print(f"Heat flux, 10 nm3 clusters in {film_thickness*1e9:.0f} nm film: "
      f"{heat_flux/1e4:.3f} W/cm2")
print("all good")
```

Output:

```
Temperature 300 K; frequency 1 kHz
Cluster polarization 20 uC/cm2
Peak field 3.0 MV/cm
Athermal switching field 1.0 MV/cm
Barrier density 0.1248 eV/nm3
Attempt rate 1.0e+12 1/s
Restoring coefficient 1.00e+09 m/F
Restoring field at saturation 2.00 MV/cm
Ramp rate 1.200e+04 MV/(cm s)
Estimated blocking volume 3.86 nm3
Equivalent sphere diameter 1.95 nm
Loop results: recovered and full-cycle lost energy in J/cm3
V= 2 nm3: recovered=21.44, lost=0.000, efficiency=100.0 %
V= 3 nm3: recovered=20.95, lost=0.042, efficiency=99.9 %
V= 4 nm3: recovered=19.84, lost=3.474, efficiency=92.0 %
V= 5 nm3: recovered=16.27, lost=18.067, efficiency=64.3 %
V= 6 nm3: recovered=13.95, lost=28.415, efficiency=49.5 %
V= 8 nm3: recovered=11.30, lost=41.337, efficiency=35.3 %
V=10 nm3: recovered=9.84, lost=49.082, efficiency=28.6 %
V=15 nm3: recovered=8.05, lost=59.400, efficiency=21.3 %
Zero-field single-cluster time, collective time, crossing time
V= 2 nm3: 7.818e-09 s, 3.848e-10 s, 1.753e-04 s; single/crossing=4.460e-05
V= 4 nm3: 1.222e-04 s, 3.084e-06 s, 1.710e-04 s; single/crossing=7.149e-01
V=10 nm3: 4.672e+08 s, 4.788e+06 s, 1.684e-04 s; single/crossing=2.775e+12
2 nm3 coupling storage 20.00 J/cm3
2 nm3 entropic storage 1.44 J/cm3
2 nm3 total reversible storage 21.44 J/cm3
3 nm3 weak-lag formula loss 0.0416 J/cm3
10 nm3 formula switching field 0.614 MV/cm
10 nm3 blocked formula loss 49.14 J/cm3
10 nm3 blocked formula recovery 9.60 J/cm3
10 nm3 blocked formula efficiency 28.1 %
10 nm3 entropy-production loss 49.08 J/cm3
10 nm3 unipolar loss 17.38 J/cm3
5 nm3 efficiency at 0.01 Hz 99.99 %
15 nm3 weak drive 0.5 MV/cm: max |m|=4.3e-10
Aligning coefficient in control -2.0e+08 m/F
2 nm3 aligned loss at 1 kHz 16.77 J/cm3
2 nm3 aligned loss at 10 Hz 16.67 J/cm3
Blocking volume at 400 K 5.14 nm3
Blocking volume at 1 MHz 2.43 nm3
Host relative permittivity 30; linear storage 11.95 J/cm3
Aligning Lorentz coefficient 1.25e+09 m/F
Series layer relative permittivity 9; field from Ps 25.1 MV/cm
Lognormal median 2 nm3, log-width 0.5: blocked volume share 20.8 %
Wall energy 0.05 J/m2: zero-field barrier crossover for a cube 15.6 nm3
Tunnelling crossover scale 7.6 K
Heat flux, 10 nm3 clusters in 10 nm film: 0.049 W/cm2
all good
```
